# Linearised Poisson screening and the Debye length

**Student:** I want the potential of one charged impurity among mobile electrons. Coulomb's law already gives it. Why should the electrons change its form?

**Lecturer:** Because they redistribute, and their charge enters Poisson's equation. Let me fix the premises first.

1. SI units are used, $e>0$, and an electron carries charge $-e$.
2. The crystal is a uniform, isotropic, linear dielectric with permittivity $\varepsilon=\varepsilon_r\varepsilon_0$.
3. A fixed point charge $Ze$ sits at $r=0$. All other ionised impurities are smeared into a uniform, immobile background.
4. Conduction electrons are the mobile carriers. They are in equilibrium at temperature $T$ with one chemical potential $\mu$, measured on an energy scale fixed far from the charge.
5. The potential $\phi$ varies slowly enough for the electron density at a point to depend on $\phi$ at that point alone.
6. Far away $\phi\to0$, and the electrons neutralise the background there.

**Student:** Premise 5 is vague. What is the local density, then?

**Lecturer:** A potential $\phi$ lowers every electron level by $e\phi$. With $g(E)$ the density of states per volume in the unperturbed crystal and $f$ the Fermi function,

$$
n(r)=\int g(E)\,f\big(E-e\phi(r)-\mu\big)\,dE = n\big(\mu+e\phi(r)\big),\qquad f(x)=\frac{1}{1+\exp(x/kT)} .
$$

So the density is the uniform-crystal function $n(\mu)$, evaluated at a shifted argument.

**Student:** And the sign? You add $e\phi$ although the electron is negative.

**Lecturer:** That is why it is added. The potential energy is $-e\phi$, and $f$ depends on $E-e\phi-\mu=E-(\mu+e\phi)$. A positive $\phi$ attracts electrons and raises $n$.

## The linear equation

**Lecturer:** The background has charge density $+e\,n(\mu)$ by premise 6. For $r>0$ the net free charge density is therefore

$$
\rho(r)=-e\big[n(\mu+e\phi)-n(\mu)\big].
$$

Expand to first order in $\phi$:

$$
\rho(r)\approx-e^2\,\frac{dn}{d\mu}\,\phi(r).
$$

Poisson's equation, $\nabla^2\phi=-\rho/\varepsilon$, becomes

$$
\nabla^2\phi=\frac{\phi}{L^2},\qquad \frac{1}{L^2}=\frac{e^2}{\varepsilon}\frac{dn}{d\mu}.
$$

**Student:** You have written $L^2$ as if it had to be positive.

**Lecturer:** It is. Differentiating the Fermi function gives

$$
\frac{dn}{d\mu}=\frac{1}{kT}\int g\,f(1-f)\,dE>0,
$$

since $g\ge0$ and $0<f<1$, with $g$ nonzero in the band. So $L$ is a real length.

**Student:** Then solve it, including the solutions you plan to throw away.

**Lecturer:** The problem is spherically symmetric. Put $u=r\phi$. Then $\nabla^2\phi=u''/r$, and the equation is $u''=u/L^2$. Hence

$$
\phi(r)=\frac{A\exp(-r/L)+B\exp(r/L)}{r}.
$$

Premise 6 requires $\phi\to0$ at infinity, so $B=0$. For $A$, apply Gauss's law to a small sphere. The outward field is

$$
-\phi'(r)=\frac{A}{r^2}\left(1+\frac rL\right)\exp(-r/L),
$$

so the flux of $\varepsilon\mathbf E$ tends to $4\pi\varepsilon A$ as $r\to0$. The electron charge inside vanishes in that limit, because its density grows as $1/r$ while the volume element carries $r^2$. The enclosed free charge is thus $Ze$, which gives

$$
\boxed{\phi(r)=\frac{Ze}{4\pi\varepsilon r}\exp(-r/L)}
$$

## Where the compensating charge sits

**Student:** The exponential makes the potential small. That doesn't convince me that the electrons cancel the whole charge.

**Lecturer:** Count it. The induced density is

$$
\rho(r)=-\frac{\varepsilon\phi}{L^2}=-\frac{Ze}{4\pi L^2r}\exp(-r/L).
$$

Multiply by $4\pi s^2\,ds$ and integrate by parts:

$$
Q_{\rm ind}(r)=-\frac{Ze}{L^2}\int_0^r s\exp(-s/L)\,ds
=-Ze\left[1-\left(1+\frac rL\right)\exp(-r/L)\right].
$$

As $r\to\infty$ the bracket tends to 1, so the total induced charge is exactly $-Ze$ for this solution.

**Student:** But the dielectric has already weakened the field by $\varepsilon_r$. Aren't we cancelling the same charge twice?

**Lecturer:** No. $Q_{\rm ind}$ is free charge, and $\varepsilon$ accounts for bound charge. In a uniform linear dielectric the bound charge density is $-(1-1/\varepsilon_r)$ times the free charge density, point charge included. The total free charge is $Ze-Ze=0$, so the total bound charge is zero too.

## Boltzmann carriers

**Student:** I was taught a formula with $kT$ and $n$, without any derivative.

**Lecturer:** It follows when the electrons are nondegenerate. Let $E_c$ be the band edge far from the charge and $\eta=(\mu-E_c)/kT$. If $\exp(\eta)\ll1$, then $f\approx\exp[-(E-\mu)/kT]$ throughout the band. Thus $n\propto\exp(\mu/kT)$, whatever the shape of $g(E)$, and

$$
\frac{dn}{d\mu}=\frac{n}{kT},\qquad
\boxed{L_D=\sqrt{\frac{\varepsilon kT}{e^2n}}}
$$

Here $n$ is the density far from the charge.

**Student:** How much do I lose by replacing the Fermi function?

**Lecturer:** We can bound it. In the band $E\ge E_c$, so $1-f\ge 1/[1+\exp(\eta)]$. Insert this and $1-f\le1$ into the integral for $dn/d\mu$:

$$
\frac{1}{1+\exp(\eta)}\le\frac{kT}{n}\frac{dn}{d\mu}\le1
\quad\Longrightarrow\quad
1\le\frac{L^2}{L_D^2}\le1+\exp(\eta).
$$

## When may we linearise?

**Student:** Here is my main objection. Your potential diverges at $r=0$. How can $e\phi$ be small there?

**Lecturer:** It can't. For Boltzmann carriers the expansion reads

$$
n(\mu+e\phi)=n\left(1+\psi+\frac{\psi^2}{2}+\dots\right),\qquad \psi=\frac{e\phi}{kT}.
$$

The second-order term is $\psi/2$ times the first-order one, so we need $|\psi|\ll1$. Define

$$
\ell=\frac{|Z|e^2}{4\pi\varepsilon kT},\qquad |\psi(r)|=\frac{\ell}{r}\exp(-r/L_D).
$$

Linearisation is justified for $r\gg\ell$, and it fails close to the charge. What we can ask is that it hold throughout the region where most of the screening occurs, at distances of order $L_D$. That requires $\ell\ll L_D$. Since $e^2/(\varepsilon kT)=1/(nL_D^2)$,

$$
\frac{\ell}{L_D}=\frac{|Z|}{4\pi nL_D^3}\ll1
\quad\Longleftrightarrow\quad 4\pi nL_D^3\gg|Z|.
$$

**Student:** Couldn't I keep the full exponential near the charge instead?

**Lecturer:** Not down to a point when $Z>0$. With the bare potential the density would be $n\exp(\ell/r)$, and $r^2\exp(\ell/r)$ is not integrable at $r=0$. So treat the core separately. Pick a radius $r_0$ outside which premise 5 and the linear equation hold, and let $Q_0$ be the free charge inside it. The outer solution is still $A\exp(-r/L_D)/r$, and Gauss's law at $r_0$ gives

$$
A=\frac{Q_0}{4\pi\varepsilon}\,\frac{\exp(x_0)}{1+x_0},\qquad x_0=\frac{r_0}{L_D}.
$$

For small $x_0$ the last fraction is $1+x_0^2/2$ to second order.

**Student:** So the core could still spoil the result through $Q_0$.

**Lecturer:** Yes, and this needs one more premise: the net charge of the electrons and the background inside $r_0$ is small in magnitude compared with $|Z|e$. Then $Q_0\approx Ze$, and with $r_0\ll L_D$ the point-charge amplitude is recovered. The linear solution is consistent with that premise, because its own induced fraction inside $r_0$ is $1-(1+x_0)\exp(-x_0)$, which vanishes as $x_0\to0$.

## Numbers for Nb-doped SrTiO₃

**Student:** Let me try to break it with numbers. Nb-doped SrTiO₃, 300 K, relative permittivity 300.

**Lecturer:** Good. We need a model for the electrons. Take an assumed density $n=$ 10¹⁸ cm⁻³, singly charged donors with $Z=$ 1, and one parabolic band with two spin states and an assumed mass of 4 free-electron masses. The Debye length is

$$
L_D=\sqrt{\frac{\varepsilon_r\varepsilon_0kT}{e^2n}},
$$

which comes to **20.7 nm**.

**Student:** The compiled static dielectric constant I have is 310, at room temperature, listed by Hong (2013).

**Lecturer:** At fixed $n$ and $T$, $L_D\propto\sqrt{\varepsilon_r}$, so that value would give 21.0 nm. We stay with 300.

**Student:** Now the linearisation.

**Lecturer:** The length $\ell$ is 0.186 nm, so $\ell/L_D=$ 0.00897. Equivalently, $4\pi nL_D^3=$ 112, to be compared with $Z=$ 1. At $r=L_D$ the potential energy is 0.00330 $kT$ in magnitude. The condition is met.

**Student:** And Boltzmann statistics?

**Lecturer:** Define the thermal wavelength and the effective density of states by

$$
\lambda=\frac{h}{\sqrt{2\pi m kT}},\qquad N_c=\frac{2}{\lambda^3},
$$

and find $\eta$ from

$$
n=N_c\,\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,dx}{1+\exp(x-\eta)} .
$$

The model has $N_c=$ 2.01 × 10²⁰ cm⁻³ and $\exp(\eta)=$ 0.00499. By our bound, $L^2$ exceeds $L_D^2$ by at most that fraction.

**Student:** That leaves slow variation and the core.

**Lecturer:** The wavelength $\lambda$ is 2.15 nm, shorter than $L_D$. Choose $r_0=$ 5 nm, which lies between the two. There $|\psi|$ is 0.0292. If the core held no excess electrons at all, so that $Q_0=Ze$, the outer amplitude would exceed the point-charge one by 2.6 percent.

**Student:** One last attempt. How many electrons do the screening inside a sphere of radius $L_D$?

**Lecturer:** On average the sphere holds 37.2 electrons before the charge is introduced. The linear solution adds $Z(1-2/\mathrm e)$, with $\mathrm e$ the base of natural logarithms, or 0.264 of an electron. This is a thermal average, so it need not be an integer. The rest of the compensating charge lies outside the sphere, and the sum over all space is $-Ze$.